# Solution key: Si on the Al site of AlAs, a donor below three X valleys

**Problem.** A donor in a zincblende crystal binds an electron from the three X minima. Show by two methods that the valley states form $A_1+E$ for a donor on the anion site and a single triplet $T_2$ for a donor on the cation site. Find the valley-orbit splitting and the density at the donor centre in both cases, and apply the result to Si on the Al site of AlAs.

## Conventions and common premises

The cubic lattice parameter is $a$, and $q=2\pi/a$. An As atom is at the origin and an Al atom at $\boldsymbol\tau=\frac a4(1,1,1)$. The minima are at $\mathbf k_i=q\,\hat{\mathbf e}_i$ with $i=x,y,z$. Since $2\mathbf k_i$ is a reciprocal lattice vector, $\mathbf k_i$ and $-\mathbf k_i$ are the same point, and there are three valleys.

A Bloch function at $\mathbf k_i$ is called $X_1$ if it is unchanged by all operations of $T_d$, taken about the chosen origin, that keep the axis $i$ up to its sign. It is called $X_3$ if it changes sign under those of them that reverse the axis.

The following is assumed for the model of AlAs:

1. The conduction minima lie at the X points, with one orbital state $\psi_i$ in each valley.
2. With the origin on As, $\psi_i$ is $X_1$ and is nonzero at the As site.
3. Spin-orbit coupling is left out, and the crystal is unstrained.
4. The donor states are sought in the span of $\Psi_i=F_i\psi_i$. Here $F_i$ is the ground-state envelope of valley $i$, centred on the donor and nonzero there. The operations of $T_d$ about the donor permute the $F_i$ as they permute the axes.
5. The three $\Psi_i$ are treated as orthonormal.

Si has one valence electron more than Al, so on the Al site it is a donor.

## First derivation: symmetry about the donor site

**Step 1: donor on As.** Each $R$ in $T_d$ is a signed permutation matrix. The phases of the $\psi_i$ are chosen so that threefold rotations about As carry them into one another. By premise 2,
$$R\,\psi_j=\sum_i |R_{ij}|\,\psi_i .$$
The envelopes are permuted in the same way, so the $\Psi_i$ transform with the matrices $|R_{ij}|$.

**Step 2: donor on Al.** The same rotation or reflection, performed about $\boldsymbol\tau$, is
$$\mathbf r\to R\mathbf r+\mathbf t,\qquad \mathbf t=\boldsymbol\tau-R\boldsymbol\tau .$$
Since $R$ permutes the four corners of the tetrahedron to which $\boldsymbol\tau$ points, $\mathbf t$ is a difference of two corners and hence a lattice vector. Translation by $\mathbf t$ multiplies $\psi_i$ by $e^{-i\mathbf k_i\cdot\mathbf t}$. The component of $\mathbf t$ is
$$t_i=\frac a4\Big(1-\sum_l R_{il}\Big).$$
It is $0$ if the nonzero entry in row $i$ of $R$ is $+1$, and $a/2$ if that entry is $-1$. The phase factor is therefore $+1$ or $-1$, equal to that entry. Thus
$$|R_{ij}|\;\longrightarrow\; e^{-i\mathbf k_i\cdot\mathbf t}\,|R_{ij}|=R_{ij}.$$
About the Al site the three functions transform like $x,y,z$. For a single valley this means that $X_1$ about As is $X_3$ about Al. The same factor turns $R_{ij}$ back into $|R_{ij}|$, so $X_3$ about As is $X_1$ about Al.

**Step 3: decomposition.** The traces of the two sets of matrices are as follows.

| Donor site | $E$ | $8C_3$ | $3C_2$ | $6S_4$ | $6\sigma_d$ | Content |
|---|---|---|---|---|---|---|
| As, matrices $\lvert R_{ij}\rvert$ | 3 | 0 | 3 | 1 | 1 | $A_1+E$ |
| Al, matrices $R_{ij}$ | 3 | 0 | −1 | −1 | 1 | $T_2$ |

**Step 4: energies.** The Hamiltonian matrix commutes with the matrices of the site group.

*As site.* Commutation with all permutations makes the diagonal elements equal to one number $h$ and the off-diagonal elements equal to one real number $v$. The levels are
$$E(A_1)=h+2v,\qquad E(E)=h-v,$$
and the valley-orbit splitting is $E(E)-E(A_1)=-3v$. Symmetry permits $v\neq0$.

*Al site.* The twofold rotations are diagonal matrices with entries such as $(1,-1,-1)$. Commutation with them removes every off-diagonal element. The threefold rotations make the diagonal elements equal. The three states have one energy, and there is no valley-orbit splitting.

**Step 5: density at the donor.** On As, all $F_i$ have the same central value $F_0$ and all $\psi_i$ the same central value $\psi_0$. The normalised $A_1$ state $(\Psi_x+\Psi_y+\Psi_z)/\sqrt3$ has the central density $3F_0^2|\psi_0|^2$, which is nonzero. The $E$ states have coefficients that sum to zero, so their central density vanishes.

On Al, the twofold rotation about the $x$ axis through the donor reverses $\Psi_y$ and $\Psi_z$ but leaves the donor point in place. Hence both functions vanish there. The rotation about $y$ gives the same for $\Psi_x$. Every $T_2$ state has a node at the donor.

## Second derivation: explicit waves and a central-cell well

**Step 1: the waves.** Take the two-wave Bloch functions
$$\psi_i=\sqrt2\cos(qx_i),$$
with mean square 1 and coordinates measured from As. With coordinates $x_i'$ measured from Al, $x_i=x_i'+a/4$, and
$$\sqrt2\cos\!\left(qx_i'+\frac{\pi}{2}\right)=-\sqrt2\sin(qx_i').$$
An antinode at As is a node at Al. The common minus sign is dropped below.

**Step 2: the well.** Let every valley have the isotropic envelope
$$F(r)=\frac{e^{-r/a_B}}{\sqrt{\pi a_B^3}},\qquad F_0^2=\frac1{\pi a_B^3}.$$
The Coulomb potential of the donor is taken to give each valley the same energy $-E_B$ and no coupling. The difference between the donor core and the host atom is modelled by $U=-U_0e^{-r^2/b^2}$ about the donor. It is treated in first order within the three states, with $F$ replaced by $F_0$ inside the well. Define
$$W=\pi^{3/2}U_0b^3F_0^2,\qquad \eta=e^{-q^2b^2/2}.$$

**Step 3: donor on As.** The integrals follow from
$$\int_{-\infty}^{\infty}e^{-x^2/b^2}\cos(kx)\,dx=\sqrt\pi\,b\,e^{-k^2b^2/4}.$$
For the diagonal elements, $2\cos^2(qx_i)=1+\cos(2qx_i)$ gives
$$U_{ii}=-W(1+\eta^2).$$
For $i\neq j$, the product $2\cos(qx_i)\cos(qx_j)$ gives
$$U_{ij}=-2W\eta .$$
The symmetric combination and the two combinations with zero coefficient sum have the shifts
$$\Delta E(A_1)=-W(1+4\eta+\eta^2),\qquad \Delta E(E)=-W(1-\eta)^2 .$$
Their separation is
$$E(E)-E(A_1)=6W\eta ,$$
so $A_1$ is the lower level for this attractive well. This agrees with $-3v$ for $v=-2W\eta$.

**Step 4: donor on Al.** Now $2\sin^2(qx_i')=1-\cos(2qx_i')$ gives
$$U_{ii}=-W(1-\eta^2).$$
For $i\neq j$, the integrand contains $\sin(qx_i')\sin(qx_j')$, which is odd in $x_i'$, while the well is even. Hence $U_{ij}=0$. All three states shift by
$$\Delta E(T_2)=-W(1-\eta^2).$$
Since $\sin(qx_i')$ is odd, the three functions transform like $x',y',z'$ under $T_d$, which identifies the triplet as $T_2$.

**Step 5: density and a check.** At the donor centre,
$$|\Psi(0)|^2=6F_0^2\ (A_1),\qquad 0\ (E),\qquad 0\ (T_2).$$
For $b\to0$ at fixed $W$, $\eta\to1$, and the shifts become $-6W$, $0$ and $0$. These are $-W/F_0^2$ times the three central densities, as first-order theory requires for a contact well.

**Step 6: numbers.** The compiled static dielectric constant of AlAs is $\varepsilon=$ 10.06 (300 K, Ioffe Institute). The other parameters are assumed: $a=$ 0.57 nm, an isotropic mass $m^*=$ 0.4 $m_e$, $U_0=$ 5 eV and $b=$ 0.1 nm. With $a_0$ the Bohr radius,
$$a_B=\frac{\varepsilon m_e}{m^*}a_0,\qquad E_B=\frac{e^2}{8\pi\varepsilon_0\varepsilon a_B}.$$
These give $a_B=$ 1.33 nm, $E_B=$ 53.8 meV, $W=$ 3.76 meV and $\eta=$ 0.545.

For comparison, the same well is placed at a model donor on the As site.

| Model donor | State | Lowering by the well (meV) | Central density (nm⁻³) |
|---|---|---|---|
| As site | $A_1$ | 13.1 | 0.810 |
| As site | $E$ | 0.779 | 0 |
| Al site | $T_2$ | 2.64 | 0 |

The As-site splitting is 12.3 meV. The Al-site triplet is unsplit and lies 56.4 meV below the conduction minimum. These energies belong to the model with its assumed parameters.

The orthonormality premise can be checked with the same envelope. On the As site the overlap of two valley functions is
$$S=2\int F^2\cos(qx)\cos(qy)\,d^3r=\frac{2}{(1+q^2a_B^2/2)^2},$$
which equals 1.70 × 10⁻⁴. On the Al site the corresponding overlap vanishes because its integrand is odd in $x'$.

## What each route assumes

**Both routes** use premises 1 to 5. The site rule depends on premise 2: if the minimum were $X_3$ about As, the exchange of labels would give $A_1+E$ on Al and $T_2$ on As.

**The first route** further assumes that the donor and its surroundings keep the full $T_d$ symmetry of the site. It needs no form for the Bloch functions, the envelopes or the donor potential. It leaves the size and sign of $v$ open.

**The second route** further assumes two-wave Bloch functions, one isotropic hydrogenic envelope, no valley coupling by the Coulomb potential, and a Gaussian well in first order with a constant envelope inside it. In return it gives the order of $A_1$ and $E$ and the size of their splitting.

**Answer.** Under the common premises and with $T_d$ symmetry at the donor, Si on the Al site of AlAs has a $T_2$ orbital triplet with a node at Si and no valley-orbit splitting. A donor on the As site has $A_1+E$, with a splitting $-3v$ and a nonzero central density in $A_1$.